# Electron density at a proton in jellium: RPA versus Kohn--Sham: verification in Python

```python
# Density pile-up dn(0) = n(0) - n0 at a point charge +Ze in a uniform electron gas (T=0, no spin
# polarisation), rs = 2 and 4.  Results under test (x = q/2kF, F = Lindhard function):
#   linear RPA : dn(0)/n0 = 12 Z lam Int_0^inf x^2 F/(x^2 + lam F) dx, lam = 1/(pi kF a0)
#   bound      : dn(0)/n0 < 3 pi Z/(2 kF a0), from Int F dx = pi^2/8; linear cusp n'(0) = -2 Z n0/a0
#   linear LDA : denominator x^2 + lam F + phi x^2 F, phi = N0 fxc, N0 = m kF/(pi^2 hbar^2)
#   nonlinear  : self-consistent Hartree and Kohn-Sham LDA (Slater + PW92), radial Green functions
#                on a complex energy contour; much larger than RPA at Z = 1.
# Internal work in Hartree atomic units; output converted to SI.  U = V + Z/r, V = total potential.
import numpy as np
import mpmath as mp
from numpy import pi
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.special import lambertw, hankel1e, spherical_jn, spherical_yn
from pyscf.dft import libxc

a0 = 4*pi*sc.epsilon_0*sc.hbar**2/(sc.m_e*sc.e**2)
Eh = sc.hbar**2/(sc.m_e*a0**2)
assert abs(a0/sc.physical_constants['Bohr radius'][0]-1) < 1e-8
XC = 'LDA_X,LDA_C_PW'
def vxc(n): return np.ravel(libxc.eval_xc(XC, np.atleast_1d(n), spin=0, deriv=1)[1][0])
def fxc(n): return float(np.ravel(libxc.eval_xc(XC, np.array([n]), spin=0, deriv=2)[2][0])[0])

def lindhard(x):
    if x < 1e-6: return 1-x*x/3
    if abs(x-1) < 1e-12: return 0.5
    if x > 20: return sum(1/((2*m-1)*(2*m+1)*x**(2*m)) for m in range(1, 6))
    return 0.5+(1-x*x)/(4*x)*np.log(abs((1+x)/(1-x)))
def int_x(f):
    return sum(quad(f, a, b, epsabs=1e-11, limit=200)[0] for a, b in ((0, 1), (1, 20), (20, np.inf)))
def linear_pileup(lam, phi):
    return 12*lam*int_x(lambda x: x*x*lindhard(x)/(x*x+(lam+phi*x*x)*lindhard(x)))
def lindhard_sum(x):   # Fermi-sphere sum, kF = 1, principal value over the angle
    inner = lambda k: k/(2*x)*quad(lambda mu: 1.0, -1, 1, weight='cauchy', wvar=-x/k, limit=200)[0]
    return quad(inner, 0, 1, points=[x] if x < 1 else None, limit=200)[0]
for xx in (0.3, 0.8, 1.5):
    assert abs(lindhard_sum(xx)-lindhard(xx)) < 1e-6
intF = int_x(lindhard)
assert abs(intF-pi**2/8) < 1e-8
def sommerfeld(eta):
    with np.errstate(over='ignore'):
        return 2*pi*eta/(-np.expm1(-2*pi*eta))
assert abs(float((mp.coulombf(0, -0.7, 1e-8)/1e-8)**2)/sommerfeld(0.7)-1) < 1e-6

def panels(edges, m):
    t, w = np.polynomial.legendre.leggauss(m)
    e = np.array(edges, float); a, b = e[:-1, None], e[1:, None]
    return ((a+b)/2+(b-a)/2*t).ravel(), ((b-a)/2*w).ravel()

class Jellium:
    def __init__(s, rs, kR=18.0, lmax=20, step=0.1):
        s.kF = kF = (9*pi/4)**(1/3)/rs
        s.n0, s.N0 = kF**3/(3*pi**2), kF/pi**2
        c, r0, R = rs/2, 1e-3, kR/kF
        x0, x1 = r0+c*np.log(r0), R+c*np.log(R)
        x = np.linspace(x0, x1, int((x1-x0)/(step*c))+1)
        s.h = x[1]-x[0]
        s.r = r = c*lambertw(np.exp(x/c)/c).real      # x = r + c ln r
        s.p = p = r/(r+c)                             # dr/dx ; u = sqrt(p) w
        s.S = (c*c/4+c*r)/(r+c)**4
        t, w = panels([0, .015, .05, .15, .35, .65, 1], 6)
        k, dk = kF+t*(2j-kF), -w*(2j-kF)              # line from k = 2i to k = kF
        s.ls = np.arange(lmax+1)
        s.L, K = np.repeat(s.ls, len(k)), np.tile(k, lmax+1)
        s.wE = (2*s.L+1)*K*np.tile(dk, lmax+1)
        s.abase = s.base(s.L, K)
        s.out = (np.sqrt(r[-2]*p[-1]/(r[-1]*p[-2]))*hankel1e(s.L+.5, K*r[-2])/hankel1e(s.L+.5, K*r[-1])
                 * np.exp(1j*K*(r[-2]-r[-1])))
        s.W = np.where(r < R/2, 1.0, np.cos(pi*(r-R/2)/R)**2)     # taper of the Friedel tail
        eye = np.eye(len(r))
        C = CubicSpline(x, eye).antiderivative()(x)
        s.coul = 4*pi*(C*(r*r*p)/r[:, None]+(C[-1]-C)*(r*p))
        s.pre = np.linalg.inv(eye+s.coul*(s.N0*s.W))
        s.free = s.density(0*r, 0.0)
    def base(s, L, K):
        return s.h**2/12*((s.p**2)[:, None]*(L*(L+1)/s.r[:, None]**2-K**2)+s.S[:, None])
    def start(s, L, Z):
        r, p = s.r, s.p
        return (r[1]/r[0])**(L+1)*(1-Z*(r[1]-r[0])/(L+1))*np.sqrt(p[0]/p[1])
    def density(s, V, Z):
        d = 1-s.abase-(s.h**2/6*s.p**2*V)[:, None]
        inv = 1/d
        N, M = d.shape
        T = np.empty((N, 2*M), complex); Y = np.empty_like(T)
        T[:, :M] = 12*inv-10; T[:, M:] = T[::-1, :M]
        Y[0, :M], Y[1, :M] = d[0], d[1]*s.start(s.L, Z)
        Y[0, M:], Y[1, M:] = d[-1], d[-2]*s.out
        for i in range(1, N-1):
            np.multiply(T[i], Y[i], out=Y[i+1]); Y[i+1] -= Y[i-1]
        y1, y2 = Y[:, :M], Y[::-1, M:]
        D = y1[-2]*y2[-1]-y1[-1]*y2[-2]
        G = (y1*y2*inv*inv) @ (s.wE/D)
        return -(2*s.p*s.h*G).imag/(2*pi**2*s.r**2)
    def scf(s, Z, lda, U=None):
        r = s.r
        if U is None: U = Z*(1-np.exp(-np.sqrt(4*s.kF/pi)*r))/r
        wt, X, Fh, beta, v0 = np.sqrt(s.p)*(r+0.1), [], [], 0.6, vxc(s.n0)[0]
        for it in range(150):
            dn = s.density(U-Z/r, Z)-s.free
            Uout = s.coul @ (s.W*dn)
            if lda: Uout = Uout+vxc(np.maximum(s.n0+s.W*dn, 1e-9))-v0
            res = s.pre @ (Uout-U)
            if np.max(abs(res*wt)) < 1e-7*abs(Z): return U, dn
            X, Fh = (X+[U])[-9:], (Fh+[res])[-9:]
            new = U+beta*res
            if len(X) > 1:
                dX, dF = np.diff(np.array(X), axis=0).T, np.diff(np.array(Fh), axis=0).T
                gam = np.linalg.lstsq(dF*wt[:, None], res*wt, rcond=1e-11)[0]
                new = new-(dX+beta*dF) @ gam
            U = new
        raise AssertionError('no self-consistency')
    def origin(s, dn):     # value and slope at r = 0
        m = (s.r > 2e-3) & (s.r < 6e-2)
        co = np.polynomial.polynomial.polyfit(s.r[m]/0.06, dn[m], 3)
        return co[0], co[1]/0.06
    def raw_phase(s, V, Z):
        d = 1-s.base(s.ls, s.kF)-(s.h**2/6*s.p**2*V)[:, None]
        y = np.empty_like(d); y[0], y[1] = d[0], d[1]*s.start(s.ls, Z)
        for i in range(1, len(d)-1): y[i+1] = (12/d[i]-10)*y[i]-y[i-1]
        u, z = np.sqrt(s.p)[:, None]*y/d, (s.kF*s.r)[:, None]
        j, n = z*spherical_jn(s.ls, z), z*spherical_yn(s.ls, z)
        ang = np.arctan2(j[1:]*u[:-1]-j[:-1]*u[1:], u[:-1]*n[1:]-n[:-1]*u[1:])
        return np.unwrap(ang, axis=0)[-1]
    def phases(s, V, Z): return s.raw_phase(V, Z)-s.raw_phase(0*V, 0.0)

def real_axis(s, U, Z):    # n(0) from s-wave scattering and bound states, adaptive ODE integration
    rV, r0, R = CubicSpline(s.r, s.r*U-Z), s.r[0], s.r[-1]
    u0, du0 = r0*(1-Z*r0), 1-2*Z*r0
    k, w = panels(s.kF*np.array([0, 1e-4, 1e-3, 1e-2, .03, .1, .3, .55, .8, 1]), 12)
    m = len(k)
    sol = solve_ivp(lambda r, y: np.r_[y[m:], (2*rV(r)/r-k*k)*y[:m]], (r0, R),
                    np.r_[np.full(m, u0), np.full(m, du0)], method='DOP853', rtol=1e-9, atol=1e-12)
    y = sol.y[:, -1]
    cont = np.sum(w*k*k/(k*k*y[:m]**2+y[m:]**2))/pi**2
    def inward(ka):
        q = len(ka)
        so = solve_ivp(lambda r, y: np.r_[y[q:2*q], (2*rV(r)/r+ka*ka)*y[:q], -y[:q]**2], (R, r0),
                       np.r_[np.ones(q), -ka, 1/(2*ka)], method='DOP853', rtol=1e-9, atol=1e-12)
        y = so.y[:, -1]
        return (y[q:2*q]*u0-y[:q]*du0)*np.exp(-ka*R), (y[q:2*q]/du0)**2/(4*pi*y[2*q:])
    ka = np.geomspace(1e-5, 1.2, 80)
    f, _ = inward(ka)
    roots, nb = [], 0.0
    for i in np.nonzero(f[:-1]*f[1:] < 0)[0]:
        lo, hi = ka[i], ka[i+1]
        for _ in range(2):
            kk = np.linspace(lo, hi, 21)
            ff, ps = inward(kk)
            jx = np.nonzero(ff[:-1]*ff[1:] <= 0)[0][0]
            lo, hi = kk[jx], kk[jx+1]
        t = ff[jx]/(ff[jx]-ff[jx+1])
        roots.append(lo+t*(hi-lo)); nb += 2*(ps[jx]+t*(ps[jx+1]-ps[jx]))
    return cont, nb, roots

print(f"a0 = {a0:.6e} m ; Hartree energy = {Eh:.6e} J")
print(f"Int F dx = {intF:.6f} (pi^2/8 = {pi**2/8:.6f})")
print(f"hydrogen 1s density at nucleus 1/(pi a0^3) = {1/(pi*a0**3):.4e} m^-3")
factors, scaled = [], []
for rs in (2.0, 4.0):
    J = Jellium(rs)
    kF, n0 = J.kF, J.n0
    assert abs(n0*4*pi*rs**3/3-1) < 1e-12
    lam, phi = 1/(pi*kF), J.N0*fxc(n0)
    assert abs((vxc(n0*1.0001)[0]-vxc(n0*0.9999)[0])/(2e-4*n0)/fxc(n0)-1) < 1e-6
    inner = J.r*kF < 10
    assert np.max(abs(J.free[inner]/n0-1)) < 1e-4
    bare, rpa, lin = 12*lam*intF, linear_pileup(lam, 0), linear_pileup(lam, phi)
    z = 1e-3
    som = 3/kF**3*quad(lambda k: k*k*(sommerfeld(z/k)-sommerfeld(-z/k)), 0, kF)[0]/(2*z)
    assert abs(som/bare-1) < 1e-6 and rpa < bare
    xt = 15.0      # q^4 dn(q) -> 8 pi * 2 n0; next correction is of order 1/x^2
    tail = (2*kF*xt)**4*lam*lindhard(xt)/(xt*xt+lam*lindhard(xt))
    assert abs(tail/(16*pi*n0)-1) < 2e-3
    z, small = 0.005, {}
    for lda in (False, True):
        pl, mi = J.origin(J.scf(z, lda)[1]), J.origin(J.scf(-z, lda)[1])
        small[lda] = ((pl[0]-mi[0])/(2*z*n0), (pl[1]-mi[1])/(2*z*n0))
        assert abs(small[lda][1]/(-2)-1) < 5e-3
    assert abs(small[False][0]/rpa-1) < 2e-3 and abs(small[True][0]/lin-1) < 2e-3
    Uh, _ = J.scf(0.5, False)
    Uh, dnh = J.scf(1.0, False, 2*Uh)
    har = J.origin(dnh)[0]/n0
    U, zold, series = None, None, []
    for Z in (0.25, 0.5, 0.75, 1.0):
        U, dn = J.scf(Z, True, None if U is None else U*Z/zold)
        zold = Z
        series.append(J.origin(dn)[0]/(Z*n0))
    d0, slope = J.origin(dn)
    ks, cusp = d0/n0, -slope/(n0+d0)
    assert abs(cusp/2-1) < 2e-3
    de = J.phases(U-1/J.r, 1.0)
    fsum = 2/pi*np.sum((2*J.ls+1)*de)
    fsum_h = 2/pi*np.sum((2*J.ls+1)*J.phases(Uh-1/J.r, 1.0))
    assert abs(fsum-1) < 5e-3 and abs(fsum_h-1) < 5e-3
    cont, nb, roots = real_axis(J, U, 1.0)
    assert abs((cont+nb)/(n0+d0)-1) < 1e-3
    B = Jellium(rs, kR=24.0, lmax=27, step=0.075)
    ks_big = B.origin(B.scf(1.0, True, np.interp(B.r, J.r, J.r*U, right=1.0)/B.r)[1])[0]/n0
    assert abs(ks_big/ks-1) < 1e-3
    assert np.all(np.diff([lin]+series) > 0)
    assert ks > 3*rpa and ks > bare and har > lin > rpa and har/rpa > 2*lin/rpa
    factors.append(ks/rpa); scaled.append((n0+d0)*pi)
    print(f"--- rs = {rs:.0f} ---")
    print(f"n0 = {n0/a0**3:.4e} m^-3 ; kF = {kF/a0:.4e} m^-1 ; EF = {kF**2/2*Eh:.4e} J")
    print(f"kF a0 = {kF:.5f} ; lam = {lam:.5f} ; phi = N0 fxc = {phi:.5f}")
    print(f"box R = {J.r[-1]*a0:.4e} m, {len(J.r)} points, lmax = {J.ls[-1]}")
    print(f"dn(0)/n0 unscreened linear bound = {bare:.4f}")
    print(f"RPA integral = {rpa/(12*lam):.5f} ; dn(0)/n0 linear RPA = {rpa:.4f}")
    print(f"dn(0)/(Z n0) Hartree solver, Z=+-{z} = {small[False][0]:.4f}")
    print(f"dn(0)/n0 linear LDA = {lin:.4f} ; KS solver, Z=+-{z} = {small[True][0]:.4f}")
    print(f"a0 n'(0)/(Z n0) small-Z solver = {small[False][1]:.4f}")
    print(f"dn(0)/n0 nonlinear Hartree = {har:.3f}")
    print(f"dn(0)/n0 KS-LDA = {ks:.3f} ; larger box, finer grid = {ks_big:.3f}")
    print("KS dn(0)/(Z n0), Z=0.25,0.5,0.75,1: "+", ".join(f"{v:.3f}" for v in series))
    print(f"dn(0) RPA = {rpa*n0/a0**3:.4e} m^-3 = {rpa*n0:.5f} a0^-3")
    print(f"dn(0) KS  = {d0/a0**3:.4e} m^-3 = {d0:.5f} a0^-3")
    print(f"KS/RPA = {ks/rpa:.2f} ; RPA/KS = {100*rpa/ks:.1f} %")
    print(f"Hartree/RPA = {har/rpa:.2f} ; linear LDA/RPA = {lin/rpa:.2f} ; KS/Hartree = {ks/har:.2f}")
    print(f"n(0)/n0: RPA = {1+rpa:.3f}, KS = {1+ks:.3f} ; KS n(0) pi a0^3 = {(n0+d0)*pi:.4f}")
    print(f"KS cusp -a0 n'(0)/n(0) = {cusp:.4f} ; linear RPA 2/(1+dn/n0) = {2/(1+rpa):.4f}")
    print("KS phase shifts l=0..3 (rad): "+", ".join(f"{v:.4f}" for v in de[:4]))
    print(f"Friedel sum KS = {fsum:.4f} ; Hartree = {fsum_h:.4f}")
    print(f"s bound states: {len(roots)} ; binding energy (J): "+", ".join(f"{v*v/2*Eh:.3e}" for v in roots))
    print(f"real axis n(0)/n0: bound {nb/n0:.3f} + continuum {cont/n0:.3f} = {(nb+cont)/n0:.3f}")
assert factors[1] > factors[0]
assert all(0.5 < v < 2.5 for v in scaled)     # n(0) stays atomic while n0 falls eightfold
print(f"growth of KS/RPA from rs=2 to rs=4: {factors[1]/factors[0]:.2f}")
print("tests ok")
```

Printed output:

```
a0 = 5.291772e-11 m ; Hartree energy = 4.359745e-18 J
Int F dx = 1.233701 (pi^2/8 = 1.233701)
hydrogen 1s density at nucleus 1/(pi a0^3) = 2.1481e+30 m^-3
--- rs = 2 ---
n0 = 2.0138e+29 m^-3 ; kF = 1.8133e+10 m^-1 ; EF = 2.0072e-18 J
kF a0 = 0.95958 ; lam = 0.33172 ; phi = N0 fxc = -0.35525
box R = 9.9264e-10 m, 286 points, lmax = 20
dn(0)/n0 unscreened linear bound = 4.9109
RPA integral = 0.69345 ; dn(0)/n0 linear RPA = 2.7604
dn(0)/(Z n0) Hartree solver, Z=+-0.005 = 2.7605
dn(0)/n0 linear LDA = 3.0891 ; KS solver, Z=+-0.005 = 3.0893
a0 n'(0)/(Z n0) small-Z solver = -2.0002
dn(0)/n0 nonlinear Hartree = 12.575
dn(0)/n0 KS-LDA = 16.542 ; larger box, finer grid = 16.542
KS dn(0)/(Z n0), Z=0.25,0.5,0.75,1: 4.624, 7.094, 10.922, 16.542
dn(0) RPA = 5.5589e+29 m^-3 = 0.08237 a0^-3
dn(0) KS  = 3.3313e+30 m^-3 = 0.49365 a0^-3
KS/RPA = 5.99 ; RPA/KS = 16.7 %
Hartree/RPA = 4.56 ; linear LDA/RPA = 1.12 ; KS/Hartree = 1.32
n(0)/n0: RPA = 3.760, KS = 17.542 ; KS n(0) pi a0^3 = 1.6446
KS cusp -a0 n'(0)/n(0) = 2.0000 ; linear RPA 2/(1+dn/n0) = 0.5319
KS phase shifts l=0..3 (rad): 1.0471, 0.1240, 0.0223, 0.0043
Friedel sum KS = 1.0010 ; Hartree = 1.0011
s bound states: 1 ; binding energy (J): 4.974e-22
real axis n(0)/n0: bound 0.707 + continuum 16.836 = 17.542
--- rs = 4 ---
n0 = 2.5173e+28 m^-3 ; kF = 9.0667e+09 m^-1 ; EF = 5.0180e-19 J
kF a0 = 0.47979 ; lam = 0.66344 ; phi = N0 fxc = -0.74428
box R = 1.9853e-09 m, 293 points, lmax = 20
dn(0)/n0 unscreened linear bound = 9.8218
RPA integral = 0.58864 ; dn(0)/n0 linear RPA = 4.6863
dn(0)/(Z n0) Hartree solver, Z=+-0.005 = 4.6868
dn(0)/n0 linear LDA = 5.6660 ; KS solver, Z=+-0.005 = 5.6667
a0 n'(0)/(Z n0) small-Z solver = -2.0005
dn(0)/n0 nonlinear Hartree = 59.504
dn(0)/n0 KS-LDA = 96.612 ; larger box, finer grid = 96.612
KS dn(0)/(Z n0), Z=0.25,0.5,0.75,1: 12.134, 26.457, 53.258, 96.612
dn(0) RPA = 1.1797e+29 m^-3 = 0.01748 a0^-3
dn(0) KS  = 2.4320e+30 m^-3 = 0.36038 a0^-3
KS/RPA = 20.62 ; RPA/KS = 4.9 %
Hartree/RPA = 12.70 ; linear LDA/RPA = 1.21 ; KS/Hartree = 1.62
n(0)/n0: RPA = 5.686, KS = 97.612 ; KS n(0) pi a0^3 = 1.1439
KS cusp -a0 n'(0)/n(0) = 2.0000 ; linear RPA 2/(1+dn/n0) = 0.3517
KS phase shifts l=0..3 (rad): 1.5917, -0.0134, 0.0027, 0.0009
Friedel sum KS = 1.0015 ; Hartree = 1.0015
s bound states: 1 ; binding energy (J): 4.997e-20
real axis n(0)/n0: bound 61.073 + continuum 36.540 = 97.613
growth of KS/RPA from rs=2 to rs=4: 3.44
tests ok
```
